Appendix: the generalized Hartree-Fock Fock matrix in spin blocks

1. Definitions and conventions

Hartree atomic units are used throughout, so energies are in hartree (Eh) and lengths in bohr. The system has N electrons in the field of fixed nuclei. Greek letters μ, ν, λ, κ label n spatial basis functions χ_μ(r), which are real and linearly independent but not orthogonal. Their overlap matrix is S_μν = ∫ χ_μ χ_ν dr. The letters σ, τ, ρ, ω are spin labels and take the values α and β, the eigenstates of the z component of spin. The letters i, j label occupied one-electron states.

In generalized Hartree-Fock (GHF) theory each one-electron state is a two-component spinor with no fixed spin direction:

ψ_i(r,σ) = Σ_μ C^σ_μi χ_μ(r)   (1)

The coefficients are complex. They are stored as a 2n × N matrix C whose first n rows are the α rows and whose last n rows are the β rows. Every 2n × 2n matrix A is split in the same way into four n × n blocks A^αα, A^αβ, A^βα, A^ββ, where the first label belongs to the row. The overlap in the 2n-dimensional space is 𝐒 = 1⊗S, which has S in both diagonal blocks and zero in the others, because α and β are orthogonal. The spinors are orthonormal:

C† 𝐒 C = 1,  that is  Σ_σ Σ_μν C^σ*_μi S_μν C^σ_νj = δ_ij   (2)

The density matrix is P = C C†, or in blocks

P^στ_μν = Σ_i C^σ_μi C^τ*_νi   (3)

The complex conjugate sits on the second index. Taking the conjugate transpose of (3) gives (P^στ)† = P^τσ. The blocks P^αα and P^ββ are therefore Hermitian, while P^αβ has no symmetry of its own and only fixes P^βα = (P^αβ)†. The real-space form is the one-particle density matrix

γ^στ(r,r′) = Σ_i ψ_i(r,σ) ψ_i*(r′,τ) = Σ_μν χ_μ(r) P^στ_μν χ_ν(r′)   (4)

The spatial two-electron integrals are written in chemists' order:

(μν|λκ) = ∬ χ_μ(r) χ_ν(r) |r − r′|⁻¹ χ_λ(r′) χ_κ(r′) dr dr′   (5)

Exchanging the names of r and r′ gives (μν|λκ) = (λκ|μν). Because the functions are real, (μν|λκ) = (νμ|λκ) = (μν|κλ) as well. Two linear maps act on any complex n × n matrix X:

J[X]_μν = Σ_λκ (μν|λκ) X_κλ   (6)

K[X]_μν = Σ_λκ (μλ|κν) X_λκ   (7)

The one-electron operator has matrix elements h^στ_μν between χ_μ with spin σ and χ_ν with spin τ, and the 2n × 2n matrix h is Hermitian. It is called spin-free if h^στ = δ_στ h⁰, as it is for kinetic energy plus nuclear attraction. The electron interaction is the Coulomb operator 1/r₁₂, which does not act on spin.

With these definitions the GHF Fock matrix is

F^στ = h^στ + δ_στ J[P^αα + P^ββ] − K[P^στ]   (8)

and its upper off-diagonal block is F^αβ = h^αβ − K[P^αβ]. The two-electron part of that block is pure exchange with P^αβ whenever the interaction is spin-independent. The statement that the whole block arises only from exchange needs the second condition h^αβ = 0, which holds in particular for spin-free h. The "off-diagonal spin density" that enters this block is the matrix P^αβ, equivalently the two-point function γ^αβ(r,r′), and not only its diagonal r = r′.

2. Energy of a determinant of spinors

Complete the N occupied spinors to an orthonormal set ψ_p of 2n spinors, with creation and annihilation operators obeying {a_p, a†_q} = δ_pq and {a_p, a_q} = 0. The electronic Hamiltonian in this set is

H = Σ_pq h_pq a†_p a_q + ½ Σ_pqrs (pq|rs) a†_p a†_r a_s a_q   (9)

where (pq|rs) is the integral of ψ_p*(1) ψ_q(1) r₁₂⁻¹ ψ_r*(2) ψ_s(2) over the positions and spins of both electrons. The determinant is |Φ⟩ = a†_1 … a†_N |vacuum⟩.

For the one-electron term, ⟨Φ|a†_p a_q|Φ⟩ is the overlap of a_p|Φ⟩ with a_q|Φ⟩. Each vanishes unless its index is occupied, and the two are orthogonal determinants unless the same spinor is removed. The expectation value is δ_pq for occupied p, and the term gives Σ_i h_ii.

For the two-electron term, ⟨Φ|a†_p a†_r is the adjoint of a_r a_p|Φ⟩, so the expectation value is the overlap of a_r a_p|Φ⟩ with a_s a_q|Φ⟩. All four indices must be occupied and the same pair must be removed. If p = q and r = s the two vectors are equal and the overlap is +1. If p = s and r = q then a_r a_p = a_q a_s = −a_s a_q and the overlap is −1. If q = s the vector vanishes, since a_q a_q = 0. All cases are contained in

⟨a†_p a†_r a_s a_q⟩ = δ_pq δ_rs − δ_ps δ_rq   (all indices occupied)   (10)

because for q = s the two products coincide and cancel. Inserting (10) into (9), the first product sets (p,q,r,s) = (i,i,j,j) and the second sets (p,q,r,s) = (i,j,j,i):

E = Σ_i h_ii + ½ Σ_ij [ (ii|jj) − (ij|ji) ]   (11)

The terms i = j cancel between the two integrals, so the sums are unrestricted. The nuclear repulsion E_nuc is added at the end.

3. The spin sums

The spinor integral contains one sum over the spin of electron 1 and one over the spin of electron 2. Since 1/r₁₂ is the unit operator in spin space, the bra and ket functions of electron 1 are taken at the same spin label σ, and those of electron 2 at the same label τ. Inserting (1),

(ij|kl) = Σ_στ Σ_μνλκ C^σ*_μi C^σ_νj C^τ*_λk C^τ_κl (μν|λκ)   (12)

In the derivation from the energy, this is the only place where the spin independence of the interaction is used.

For the Coulomb term set j → i and k, l → j in (12). The coefficients belonging to state i are C^σ*_μi C^σ_νi, and by (3) their sum over i is P^σσ_νμ, with the unconjugated index first. Those of state j are C^τ*_λj C^τ_κj, which sum to P^ττ_κλ:

Σ_ij (ii|jj) = Σ_μνλκ (μν|λκ) [Σ_σ P^σσ_νμ] [Σ_τ P^ττ_κλ] = Σ_μνλκ (μν|λκ) P⁰_νμ P⁰_κλ   (13)

with the total density matrix P⁰ = P^αα + P^ββ. State i occupies both slots of electron 1, and both slots carry σ, so only spin-diagonal blocks can appear.

For the exchange term set k → j and l → i in (12). The coefficients of state i are now C^σ*_μi, from electron 1, and C^τ_κi, from electron 2. Their sum over i is P^τσ_κμ. The coefficients of state j are C^σ_νj and C^τ*_λj, which sum to P^στ_νλ:

Σ_ij (ij|ji) = Σ_στ Σ_μνλκ (μν|λκ) P^τσ_κμ P^στ_νλ   (14)

Each state has one slot on each electron, so each density matrix joins the label σ to the label τ. The terms σ ≠ τ are present and involve the off-diagonal blocks.

The one-electron term is Σ_i h_ii = Σ_στ Σ_μν C^σ*_μi h^στ_μν C^τ_νi summed over i, which is Σ h^στ_μν P^τσ_νμ = Tr(hP), the trace running over all 2n indices. The energy as a function of P is

E[P] = Σ_στ Σ_μν h^στ_μν P^τσ_νμ + ½ Σ_μνλκ (μν|λκ) [ P⁰_νμ P⁰_κλ − Σ_στ P^τσ_κμ P^στ_νλ ]   (15)

4. The Fock matrix as the derivative of the energy

Define F by the first-order change of the polynomial (15) under P → P + δP:

δE = Σ_στ Σ_μν F^στ_μν δP^τσ_νμ = Tr(F δP)   (16)

The order of the labels matters. F^αβ multiplies δP^βα.

The one-electron term is linear and contributes h^στ_μν.

The Coulomb term is ½ B_J(P,P) with B_J(X,Y) = Σ (μν|λκ) X⁰_νμ Y⁰_κλ. Renaming μ↔λ and ν↔κ and using (λκ|μν) = (μν|λκ) shows B_J(X,Y) = B_J(Y,X). The first-order change ½[B_J(δP,P) + B_J(P,δP)] is therefore B_J(δP,P), and the factor ½ is gone:

δE_J = Σ_μν [Σ_λκ (μν|λκ) P⁰_κλ] δP⁰_νμ = Σ_μν J[P⁰]_μν (δP^αα_νμ + δP^ββ_νμ)   (17)

No δP^βα or δP^αβ appears. Comparison with (16) gives the contribution δ_στ J[P⁰]_μν.

The exchange term is −½ B_K(P,P) with B_K(X,Y) = Σ_στ Σ (μν|λκ) X^τσ_κμ Y^στ_νλ. Renaming μ↔λ, ν↔κ and σ↔τ turns it into Σ (λκ|μν) X^στ_νλ Y^τσ_κμ, which is B_K(Y,X). Again the two first-order terms are equal:

δE_K = − Σ_στ Σ_μκ [Σ_νλ (μν|λκ) P^στ_νλ] δP^τσ_κμ   (18)

To match (16) the free index κ is renamed ν, and the summed indices ν, λ are renamed λ, κ. The bracket becomes Σ_λκ (μλ|κν) P^στ_λκ = K[P^στ]_μν, multiplying δP^τσ_νμ. The contribution to F^στ is −K[P^στ]. The three contributions add up to (8). Written out,

F^αα = h^αα + J[P⁰] − K[P^αα]

F^ββ = h^ββ + J[P⁰] − K[P^ββ]

F^αβ = h^αβ − K[P^αβ]

F^βα = h^βα − K[P^βα]   (19)

Each block of F receives exchange from the block of P with the same labels and from no other. In real space, contracting (7) with (4) shows that −K[P^στ]_μν is the matrix element between χ_μ(r) and χ_ν(r′) of the nonlocal kernel −γ^στ(r,r′)/|r − r′|. The Coulomb part is the local potential of the total charge density, which multiplies both spinor components alike and cannot turn β into α.

The matrix F is Hermitian. For the exchange map,

(K[X]†)_μν = K[X]*_νμ = Σ_λκ (νλ|κμ) X*_λκ = Σ_λκ (μκ|λν) (X†)_κλ = K[X†]_μν   (20)

where (νλ|κμ) = (κμ|νλ) = (μκ|λν) by the symmetries of (5) and X*_λκ = (X†)_κλ. With X = P^αβ this gives K[P^αβ]† = K[P^βα], so F^βα = (F^αβ)†, and with X = P^σσ it shows that the diagonal exchange blocks are Hermitian. For the Coulomb map, (μν|λκ) is symmetric in λ and κ, so the antisymmetric part of X drops out of (6). A Hermitian X has a real symmetric part and an imaginary antisymmetric part, so J[P⁰] depends only on Re P⁰ and is real and symmetric.

The orbital equations follow from (16). A change δC gives δP = δC C† + C δC†, so

δE = Tr(C† F δC) + Tr(δC† F C)   (21)

by the cyclic property of the trace. The constraint (2) is imposed with a Hermitian N × N matrix Λ of multipliers through L = E − Tr[Λ(C†𝐒C − 1)], whose variation is

δL = Tr[δC† (FC − 𝐒CΛ)] + complex conjugate   (22)

This must vanish for every δC. Choosing δC = η(FC − 𝐒CΛ) with small real η makes δL equal to 2η times the sum of the squared moduli of the elements of FC − 𝐒CΛ, so FC = 𝐒CΛ. A unitary mixing C → CW of the occupied spinors leaves P = CC† and hence F unchanged and takes Λ to W†ΛW, so W can be chosen to make Λ diagonal with real entries ε_i. The result is the 2n-dimensional Roothaan equation FC = 𝐒Cε, whose two rows are

F^αα C^α + F^αβ C^β = S C^α ε

F^βα C^α + F^ββ C^β = S C^β ε   (23)

For a given F, the block F^αβ and its adjoint F^βα are the only coupling between the two components. In the self-consistent problem the components also act on each other through J[P⁰].

The energy is recovered from F. From (17) and (18) with δP replaced by P, Tr[(F − h)P] = B_J(P,P) − B_K(P,P), which is twice the two-electron energy. Therefore

E_total = ½ Tr[(h + F)P] + E_nuc   (24)

The part of (24) carried by the off-diagonal exchange blocks is ½{−Tr(K[P^αβ]P^βα) − Tr(K[P^βα]P^αβ)}. The two traces are the terms (σ,τ) = (α,β) and (β,α) of B_K(P,P), and the renaming used above maps one onto the other, so they are equal:

E_x^off = −Tr(K[P^αβ] P^βα)   (25)

For spin-free h this is Tr(F^αβ P^βα) = Σ_μν F^αβ_μν P^αβ*_μν.

5. An operator form that does not use the energy

The density matrix of a determinant obeys P𝐒P = P, so its elements are not independent, and variations among determinants probe only the occupied-virtual part of F. A second definition fixes every element of F and gives a separate route to (8). In any orthonormal spinor basis,

F_tu = ⟨Φ| { [a_t, H], a†_u } |Φ⟩   (26)

For the one-electron part, a_t a†_p a_q = δ_tp a_q − a†_p a_t a_q = δ_tp a_q + a†_p a_q a_t, so [a_t, a†_p a_q] = δ_tp a_q. The commutator with the first term of (9) is Σ_q h_tq a_q, and its anticommutator with a†_u is h_tu.

For the two-electron part V, moving a_t to the right gives a_t a†_p a†_r = δ_tp a†_r − δ_tr a†_p + a†_p a†_r a_t, and a_t commutes with the pair a_s a_q after two sign changes. Hence

[a_t, V] = ½ Σ_qrs (tq|rs) a†_r a_s a_q − ½ Σ_pqs (pq|ts) a†_p a_s a_q   (27)

In the second sum use (pq|ts) = (ts|pq) and a_s a_q = −a_q a_s, which gives +½ Σ (ts|pq) a†_p a_q a_s. Renaming s → q, p → r, q → s makes it equal to the first sum, so [a_t, V] = Σ_qrs (tq|rs) a†_r a_s a_q. Moving a†_u to the left through this product,

a†_r a_s a_q a†_u = δ_qu a†_r a_s − δ_su a†_r a_q + a†_r a†_u a_s a_q   (28)

The last term equals −a†_u a†_r a_s a_q and cancels against the other half of the anticommutator. With a†_i = Σ_p C_pi a†_p for the occupied states, the result of section 2 transforms to ⟨a†_r a_s⟩ = Σ_i C_si C*_ri = P_sr, and

F_tu = h_tu + Σ_rs (tu|rs) P_sr − Σ_qr (tq|ru) P_qr   (29)

Only the symmetry (pq|rs) = (rs|pq) has been used, so (29) holds for any two-body interaction. Take for the basis the products of orthonormal spatial functions with α and β, and write t = μσ, u = ντ. The Coulomb integral vanishes unless the two functions of each electron have equal spin. In the second term of (29) this requires σ = τ and equal spins for r and s, which gives δ_στ J[P⁰]. In the third term it requires q to have the spin σ of t and r to have the spin τ of u, so P_qr is an element of P^στ and the term is −K[P^στ]. This is (8) in an orthonormal basis. The connection to the nonorthogonal basis is made with X = S^(−1/2) in each spin block: the orthonormal functions are Σ_μ χ_μ X_μp, the coefficients obey C = X C′, the density matrices P = X P′ X and the operators F′ = X F X.

6. Pauli form and the matrices to be built

The unit matrix and the Pauli matrices σ_x, σ_y, σ_z span the 2 × 2 matrices, with tr(σ_k σ_l) = 2δ_kl and tr σ_k = 0. Their αβ elements are 1, −i and 0, and their βα elements are 1, +i and 0. Expand the spin structure of P as

P^στ = ½ [ δ_στ P⁰ + Σ_k (σ_k)_στ M^k ]   (30)

Multiplying by (σ_l)_τσ and summing over σ and τ isolates M^l = Σ_στ (σ_l)_τσ P^στ:

M^x = P^αβ + P^βα

M^y = i (P^αβ − P^βα)

M^z = P^αα − P^ββ   (31)

For M^y the element (σ_y)_βα = +i multiplies P^αβ and (σ_y)_αβ = −i multiplies P^βα. Each M^k is Hermitian: for instance (M^y)† = −i(P^βα − P^αβ) = M^y. The αβ element of (30) is

P^αβ = ½ (M^x − i M^y)   (32)

and (31) confirms it, since M^x − iM^y = P^αβ + P^βα + P^αβ − P^βα. Because K is linear and acts only on spatial indices, inserting (30) into (8) for spin-free h gives

F = 1⊗(h⁰ + J[P⁰] − ½K[P⁰]) − ½ Σ_k σ_k⊗K[M^k]   (33)

F^αβ = −½ (K[M^x] − i K[M^y])   (34)

Exchange acts as a nonlocal magnetic field −½K[M^k] coupled to σ_k, and F^αβ holds its two components transverse to the quantization axis.

The local spin magnetization is m_k(r) = Σ_i ψ_i† σ_k ψ_i = Σ_μν χ_μ(r) χ_ν(r) M^k_μν. The product χ_μχ_ν is symmetric, so m_k(r) sees only the real symmetric part of M^k. The imaginary antisymmetric part appears in the spin current

j_k(r) = Im Σ_i ψ_i† σ_k ∇ψ_i = Σ_μν Im(M^k_μν) χ_ν ∇χ_μ   (35)

The map K acts on both parts. A state can therefore have m_x(r) = m_y(r) = 0 everywhere and still have F^αβ ≠ 0. Time-reversal-invariant (Kramers-paired) determinants are an example. Time reversal takes ψ to −iσ_y ψ*, so P goes to σ_y P* σ_y. Since σ_y σ_k* σ_y = −σ_k for all three k (σ_x and σ_z are real and anticommute with σ_y, while σ_y* = −σ_y), the components transform as P⁰ → P⁰* and M^k → −M^k*. Invariance makes P⁰ real and every M^k purely imaginary. The magnetization vanishes, while P^αβ can remain as a complex antisymmetric matrix, and its exchange contribution must be kept.

For real basis functions, repeating (20) without the complex conjugate gives K[X]ᵀ = K[Xᵀ]: symmetric input gives symmetric output and antisymmetric input gives antisymmetric output. A general complex GHF step in the form (33) needs one Coulomb build on Re P⁰, four exchange builds on the real symmetric matrices Re P⁰, Re M^x, Re M^y, Re M^z, and four on the real antisymmetric imaginary parts. In the block form (19) it needs exchange builds on two Hermitian matrices and on one general complex matrix, and F^βα is filled in as (F^αβ)†. If all coefficients C are real, then P^βα = (P^αβ)ᵀ, the matrices P⁰, M^x and M^z are real symmetric, and M^y is i times a real antisymmetric matrix. Real GHF has m_y(r) = 0, but M^y need not vanish.

Four implementation errors are possible at this point, and each can change F. The first is to pass P^αβ to an exchange routine that assumes a symmetric or Hermitian density and fills only one triangle. By (32), the Hermitian part of P^αβ is ½M^x and the anti-Hermitian part is −(i/2)M^y, and by (20) K[P^αβ] = ½K[M^x] − (i/2)K[M^y] splits in the same way. A routine that first replaces the input by its Hermitian part discards M^y. One that computes one triangle and fills the other with complex conjugates gives the M^y term the wrong sign in the copied triangle. One that replaces the input by its symmetric part keeps only ½(Re M^x − i Re M^y) and loses the imaginary antisymmetric parts of M^x and M^y. The second is to write K with X_κλ in place of X_λκ, or to define P with the conjugate on the first index while keeping (7). The first replaces K[P^αβ] by K[(P^αβ)ᵀ], and the second replaces it by K[P^αβ*] = K[(P^βα)ᵀ]. The first of these is invisible as long as all blocks are real and symmetric, the second as long as all blocks are real, symmetric or not. The third is to apply a routine that returns J − K to each block in turn, which puts a spurious J[P^αβ] into the off-diagonal block and builds the diagonal J from one spin only. The fourth is to carry over the factor ½ of closed-shell exchange: it belongs to K[P⁰] in (33), not to K[P^σσ] in (19).

With complex spatial functions, such as Bloch sums or field-dependent orbitals, (5) is defined with χ_μ* and χ_λ*. Then (6), (7), (8) and (15) hold with the index order as written, since their derivation used only (μν|λκ) = (λκ|μν). Hermiticity follows from (μν|λκ)* = (νμ|κλ). The separation into real symmetric and antisymmetric builds does not carry over.

7. When the block vanishes

For spin-free h, P^αβ = 0 gives F^αβ = 0 at once. The converse needs K to have no null vector. For any complex X define X(r,r′) = Σ_μν χ_μ(r) X_μν χ_ν(r′). Then

Tr(X† K[X]) = Σ_μν Σ_λκ X*_μν (μλ|κν) X_λκ = ∬ X*(r,r′) X(r,r′) |r − r′|⁻¹ dr dr′   (36)

because in (μλ|κν) the functions χ_μ and χ_λ stand at r, and χ_κ and χ_ν at r′. The integrand |X(r,r′)|²/|r − r′| is not negative, and the integral is zero only if X(r,r′) vanishes. The products χ_μ(r)χ_ν(r′) are linearly independent when the χ_μ are, so this requires X = 0. If K[X] = 0 the left side is zero, hence X = 0. For spin-free h,

F^αβ = 0  if and only if  P^αβ = 0   (37)

Setting X = P^αβ in (36) and using the cyclic property also shows that E_x^off in (25) is negative whenever P^αβ ≠ 0.

Two limits follow for spin-free h, which is assumed in the rest of this section. If P^αβ = 0, equations (23) decouple and the diagonal blocks of (19) are the unrestricted (UHF) Fock matrices. If in addition P^αα = P^ββ = ½P⁰, all M^k vanish and (33) reduces to the restricted closed-shell matrix h⁰ + J[P⁰] − ½K[P⁰].

The UHF form is preserved by the self-consistent iteration. When F is block diagonal, its eigenvectors can be chosen as pure α or pure β. If the N-th and (N+1)-th eigenvalues differ, the space spanned by the lowest N eigenvectors is unique, so the new P does not depend on how degenerate occupied vectors are mixed, and it is again block diagonal. A GHF calculation started from a block-diagonal density therefore keeps the UHF form, apart from rounding noise or a degeneracy between an α and a β level at the occupation boundary. The numbers of α and β electrons are not fixed, however, and can change during the iteration. Outside these two exceptions, a starting density with P^αβ ≠ 0 is required to reach a solution that is not of UHF form.

The one-electron case shows why the block cannot be neglected. For N = 1 with spinor coefficients c, P^στ_λκ = c^σ_λ c^τ*_κ, and the exchange matrix acting on c gives

Σ_τ Σ_ν K[P^στ]_μν c^τ_ν = Σ_λ c^σ_λ Σ_κν (μλ|κν) Σ_τ c^τ_ν c^τ*_κ = Σ_λ J[P⁰]_μλ c^σ_λ   (38)

since Σ_τ c^τ_ν c^τ*_κ = P⁰_νκ. Exchange cancels the Coulomb term exactly and Fc = hc, as it must for one electron. The cancellation needs the sum over both values of τ. For an electron whose spin is tilted from z, the terms τ ≠ σ remove part of the self-repulsion.

This part has derived the GHF Fock matrix in spin blocks and shown that, for spin-free h and the Coulomb interaction, F^αβ is pure exchange with P^αβ and vanishes only when P^αβ does. What remains is how the block depends on the quantization axis, when it is not pure exchange, and the numerical checks and worked examples for H2 and H3.
